# Heavy–light-hole splitting under (001) biaxial strain from the Pikus–Bir Hamiltonian: verification in Python

```python
"""
Result under test: for (001) biaxial strain of a cubic semiconductor of
crystal class T_d, O or O_h the
heavy-light-hole splitting at k = 0 is, to first order in strain,
    E_HH - E_LH = 2 Q,   Q = -b (eps_perp - eps_par),
so its magnitude is 2 |b| |eps_perp - eps_par|.
Symbols: a_v hydrostatic, b tetragonal shear and d off-diagonal shear
deformation potentials; Delta spin-orbit splitting; eps_par = eps_xx = eps_yy;
eps_perp = eps_zz.  Energies are electron energies in millihartree (mEh),
measured from the unstrained J = 3/2 level.  Heavy: |m_J| = 3/2; light: 1/2.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import minimize_scalar

MEV_PER_MEH = physical_constants["Hartree energy in eV"][0]  # same ratio

# Model parameters
a_v, b, d = 40.0, -70.0, -150.0      # mEh; d matters only for shear strain
Delta = 12.0                         # mEh
c12_over_c11 = 0.45
eps_par = -0.005

# Orbital angular momentum in the real basis X, Y, Z, and spin one half
levi = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[i, j, k], levi[i, k, j] = 1.0, -1.0
L = [np.kron(-1j * levi[i], np.eye(2)) for i in range(3)]
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
S = [np.kron(np.eye(3), p / 2) for p in pauli]
J = [L[i] + S[i] for i in range(3)]
LS = sum(L[i] @ S[i] for i in range(3))
one6 = np.eye(6)
P32 = (LS + one6) / 1.5              # projector on J = 3/2
P12 = one6 - P32
assert np.allclose(P32 @ P32, P32) and abs(np.trace(P32) - 4) < 1e-12


def orbital_strain(strain):
    """Strain matrix of p-like orbitals, written with the constants l, m, n."""
    l_const, m_const, n_const = a_v + 2 * b, a_v - b, np.sqrt(3) * d
    h = n_const * np.array(strain, float)
    for i in range(3):
        h[i, i] = (l_const * strain[i, i]
                   + m_const * (np.trace(strain) - strain[i, i]))
    return np.kron(h, np.eye(2))


def pikus_bir(strain, Jm):
    """Pikus-Bir Hamiltonian written with angular momentum matrices."""
    one = np.eye(len(Jm[0]))
    h = a_v * np.trace(strain) * one.astype(complex)
    for i in range(3):
        h -= b * strain[i, i] * (Jm[i] @ Jm[i] - 1.25 * one)
        for j in range(i + 1, 3):
            sym = (Jm[i] @ Jm[j] + Jm[j] @ Jm[i]) / 2
            h -= 2 * d / np.sqrt(3) * strain[i, j] * sym
    return h


# Projecting the orbital matrix on J = 3/2 must give the Pikus-Bir form,
# for arbitrary strain including shear
rng = np.random.default_rng(1)
for _ in range(5):
    r = rng.normal(size=(3, 3)) * 0.01
    strain = (r + r.T) / 2
    assert np.allclose(P32 @ orbital_strain(strain) @ P32,
                       P32 @ pikus_bir(strain, J) @ P32, atol=1e-11)

# Four-band problem: ladder-built J = 3/2 matrices, diagonalized
m_j = np.array([1.5, 0.5, -0.5, -1.5])
raising = np.diag(np.sqrt(3.75 - m_j[1:] * (m_j[1:] + 1)), 1)
J4 = [(raising + raising.T) / 2, (raising - raising.T) / 2j, np.diag(m_j)]


def four_band(par, perp):
    """Return heavy and light levels, identified by their mean J_z squared."""
    energy, vec = np.linalg.eigh(pikus_bir(np.diag([par, par, perp]), J4))
    jz2 = np.real(np.diag(vec.conj().T @ J4[2] @ J4[2] @ vec))
    heavy, light = energy[jz2 > 1.25], energy[jz2 < 1.25]
    assert len(heavy) == 2 and np.ptp(heavy) < 1e-11 and np.ptp(light) < 1e-11
    assert np.allclose(jz2[jz2 > 1.25], 2.25)
    return heavy[0], light[0]


for par, perp in [(-0.01, 0.008), (0.01, -0.007), (0.002, 0.009)]:
    heavy, light = four_band(par, perp)
    assert abs(heavy - light + 2 * b * (perp - par)) < 1e-11
    assert abs((heavy + light) / 2 - a_v * (2 * par + perp)) < 1e-11

# Six-band problem, solved separately for m_J = 3/2 and m_J = 1/2
jz_value, jz_vector = np.linalg.eigh(J[2])
V_heavy = jz_vector[:, abs(jz_value - 1.5) < 1e-9]
V_light = jz_vector[:, abs(jz_value - 0.5) < 1e-9]


def six_band(par, perp):
    """Return E_HH, E_LH, E_SO and the split-off weight of the light hole."""
    h = (orbital_strain(np.diag([par, par, perp]))
         + 2 * Delta / 3 * LS - Delta / 3 * one6)
    scale = max(1.0, np.linalg.norm(h))
    for V in (V_heavy, V_light):     # J_z must be conserved
        leak = h @ V - V @ (V.conj().T @ h @ V)
        assert np.linalg.norm(leak) < 1e-12 * scale
    e_heavy = (V_heavy.conj().T @ h @ V_heavy)[0, 0].real
    energy, vec = np.linalg.eigh(V_light.conj().T @ h @ V_light)
    light_state = V_light @ vec[:, 1]
    weight = np.vdot(light_state, P12 @ light_state).real
    return e_heavy, energy[1], energy[0], weight


def splitting_at(q):
    """Six-band splitting for a strain chosen to give the shear energy q."""
    levels = six_band(0.0, -q / b)
    return levels[0] - levels[1]


def closed_splitting(q):
    return (3 * q + Delta - np.sqrt(Delta**2 - 2 * Delta * q + 9 * q**2)) / 2


for q in (-20.0, -3.0, -0.4, 0.4, 3.0, 20.0):
    assert abs(splitting_at(q) - closed_splitting(q)) < 1e-10
    assert splitting_at(q) * q > 0   # sign of the splitting follows Q

# Series coefficients extracted from diagonalization
x = 1e-3
q = x * Delta
slope = (splitting_at(q) - splitting_at(-q)) / (2 * q)
second = (splitting_at(q) - 2 * q) * Delta / q**2
third = (splitting_at(q) - 2 * q + 2 * q**2 / Delta) * Delta**2 / q**3
weight_coefficient = six_band(0.0, -q / b)[3] / x**2
assert abs(slope - 2) < 1e-5         # remainder is of order x squared
assert abs(second + 2) < 0.01        # remainder is of order x
assert abs(third + 2) < 0.01
assert abs(weight_coefficient - 2) < 0.01

# Strong strain compared with Delta (formal limit of the model)
q_big = 1000 * Delta
limit_positive = splitting_at(q_big) / Delta
limit_negative = (splitting_at(-q_big) + 3 * q_big) / Delta
assert abs(limit_positive - 2 / 3) < 1e-3
assert abs(limit_negative - 1 / 3) < 1e-3


# Free surface: minimize elastic energy over the ratio eps_perp / eps_par
def elastic_energy(ratio):
    e = np.array([1.0, 1.0, ratio])
    return 0.5 * e @ e + c12_over_c11 * (e[0]*e[1] + e[1]*e[2] + e[2]*e[0])


ratio_min = minimize_scalar(elastic_energy).x
assert abs(ratio_min + 2 * c12_over_c11) < 1e-6

# Worked example
eps_perp = -2 * c12_over_c11 * eps_par
Q = -b * (eps_perp - eps_par)
hh4, lh4 = four_band(eps_par, eps_perp)
hh, lh, so, weight = six_band(eps_par, eps_perp)
leading, full = hh4 - lh4, hh - lh
film_formula = 2 * abs(b) * (1 + 2 * c12_over_c11) * abs(eps_par)
assert abs(abs(leading) - film_formula) < 1e-11
hh_t, lh_t, so_t, weight_t = six_band(-eps_par, -eps_perp)
full_t = hh_t - lh_t
assert full > 0 > full_t and abs(full_t) > leading > full

print("INPUTS")
print(f"a_v = {a_v:.1f} mEh, b = {b:.1f} mEh, Delta = {Delta:.1f} mEh")
print(f"C12/C11 = {c12_over_c11:.2f} (dimensionless)")
print(f"in-plane strain = {100*eps_par:.3f} %")
print("COMPRESSED FILM")
print(f"eps_perp/eps_par from energy minimum = {ratio_min:.4f}")
print(f"normal strain = {100*eps_perp:.3f} %")
print(f"normal minus in-plane strain = {100*(eps_perp-eps_par):.3f} %")
print(f"trace of strain = {100*(2*eps_par+eps_perp):.3f} %")
print(f"hydrostatic shift = {a_v*(2*eps_par+eps_perp):.4f} mEh")
print(f"Q = {Q:.4f} mEh, Q/Delta = {Q/Delta:.4f}")
print(f"four-band E_HH = {hh4:.4f} mEh, E_LH = {lh4:.4f} mEh")
print(f"six-band E_HH = {hh:.4f} mEh, E_LH = {lh:.4f} mEh")
print(f"six-band E_SO = {so:.4f} mEh")
print(f"leading splitting = {leading:.4f} mEh = {leading*MEV_PER_MEH:.2f} meV")
print(f"six-band splitting = {full:.4f} mEh = {full*MEV_PER_MEH:.2f} meV")
print(f"second-order term -2Q^2/Delta = {-2*Q**2/Delta:.4f} mEh")
print(f"splitting through second order = {2*Q-2*Q**2/Delta:.4f} mEh")
print(f"leading law relative to six-band = {100*(leading/full-1):+.2f} %")
print(f"split-off weight in light hole = {100*weight:.3f} %")
print(f"estimate 2(Q/Delta)^2 = {200*(Q/Delta)**2:.3f} %")
print("STRETCHED FILM, all strains reversed")
print(f"six-band E_HH = {hh_t:.4f} mEh, E_LH = {lh_t:.4f} mEh")
print(f"leading splitting = {-leading:.4f} mEh")
print(f"six-band splitting = {full_t:.4f} mEh = "
      f"{full_t*MEV_PER_MEH:.2f} meV")
print("APPROACH TO THE LINEAR LAW (compression)")
print("in-plane strain (%), leading (mEh), six-band (mEh), six-band/leading")
for par in (-0.0005, -0.001, -0.002, -0.005, -0.01):
    perp = -2 * c12_over_c11 * par
    levels = six_band(par, perp)
    lead = -2 * b * (perp - par)
    gap = levels[0] - levels[1]
    print(f"{100*par:7.3f}  {lead:8.4f}  {gap:8.4f}  {gap/lead:7.4f}")
print("COEFFICIENTS FROM DIAGONALIZATION (dimensionless)")
print(f"of Q: {slope:.5f}; of Q^2/Delta: {second:.4f}")
print(f"of Q^3/Delta^2: {third:.4f}")
print(f"split-off weight / (Q/Delta)^2: {weight_coefficient:.4f}")
print("STRONG-STRAIN LIMITS, |Q| = 1000 Delta (dimensionless)")
print(f"Q > 0: splitting/Delta = {limit_positive:.4f}")
print(f"Q < 0: (splitting - 3Q)/Delta = {limit_negative:.4f}")
print("every check passed")
```

Running it gives:

```
INPUTS
a_v = 40.0 mEh, b = -70.0 mEh, Delta = 12.0 mEh
C12/C11 = 0.45 (dimensionless)
in-plane strain = -0.500 %
COMPRESSED FILM
eps_perp/eps_par from energy minimum = -0.9000
normal strain = 0.450 %
normal minus in-plane strain = 0.950 %
trace of strain = -0.550 %
hydrostatic shift = -0.2200 mEh
Q = 0.6650 mEh, Q/Delta = 0.0554
four-band E_HH = 0.4450 mEh, E_LH = -0.8850 mEh
six-band E_HH = 0.4450 mEh, E_LH = -0.8075 mEh
six-band E_SO = -12.2975 mEh
leading splitting = 1.3300 mEh = 36.19 meV
six-band splitting = 1.2525 mEh = 34.08 meV
second-order term -2Q^2/Delta = -0.0737 mEh
splitting through second order = 1.2563 mEh
leading law relative to six-band = +6.19 %
split-off weight in light hole = 0.674 %
estimate 2(Q/Delta)^2 = 0.614 %
STRETCHED FILM, all strains reversed
six-band E_HH = -0.4450 mEh, E_LH = 0.9545 mEh
leading splitting = -1.3300 mEh
six-band splitting = -1.3995 mEh = -38.08 meV
APPROACH TO THE LINEAR LAW (compression)
in-plane strain (%), leading (mEh), six-band (mEh), six-band/leading
 -0.050    0.1330    0.1323   0.9944
 -0.100    0.2660    0.2630   0.9888
 -0.200    0.5320    0.5200   0.9774
 -0.500    1.3300    1.2525   0.9417
 -1.000    2.6600    2.3381   0.8790
COEFFICIENTS FROM DIAGONALIZATION (dimensionless)
of Q: 2.00000; of Q^2/Delta: -2.0020
of Q^3/Delta^2: -1.9980
split-off weight / (Q/Delta)^2: 2.0040
STRONG-STRAIN LIMITS, |Q| = 1000 Delta (dimensionless)
Q > 0: splitting/Delta = 0.6666
Q < 0: (splitting - 3Q)/Delta = 0.3333
every check passed
```
